# The uniform limit of DFT+U+V: vanishing energy and a scissor potential: a program that tests the result

```python
# Result under test. DFT+U+V with occupation blocks n^{IJ} = <phi_I|rho|phi_J> per spin:
#   E_H = sum_I U_I/2 Tr[nII - nII nII] - sum_{I!=J} V_IJ/2 Tr[nIJ nJI].
# For complete orthonormal projectors and all U_I = V_IJ = U:
#   E_H = U/2 sum f(1-f),  V_H = U(1/2 - rho).
# For idempotent rho: E_H = 0, occupied levels move by -U/2, empty ones by +U/2, while
# density, integer-charge energies and self-consistent response do not change.
# Symbols: W[I,J] holds U (diagonal) and V (off-diagonal); D AO density matrix per spin;
# S overlap; f occupations. Systems: H2O PBE/6-31G, and a chain (on-site +-Delta, hop t).
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import linear_sum_assignment
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from pyscf import gto, dft, lib, lo
from pyscf.scf import hf

lib.num_threads(1)
HA = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(1)

def show(label, *vals, unit='eV', fmt='.4f'):
    print(label + ': ' + ' '.join(format(v, fmt) for v in vals) + ' ' + unit)

def hubbard(n, blocks, W):
    """Energy and potential matrix, block by block from the definition."""
    E, v = 0.0, np.zeros_like(n)
    for I, bI in enumerate(blocks):
        for J, bJ in enumerate(blocks):
            nIJ = n[np.ix_(bI, bJ)]
            if I == J:
                E += W[I, I] / 2 * np.trace(nIJ - nIJ @ nIJ).real
                v[np.ix_(bI, bI)] = W[I, I] * (np.eye(len(bI)) / 2 - nIJ)
            else:
                E -= W[I, J] / 2 * np.trace(nIJ @ n[np.ix_(bJ, bI)]).real
                v[np.ix_(bI, bJ)] = -W[I, J] * nIJ
    return E, v

def shells(m):
    d = {}
    for i, lab in enumerate(m.ao_labels(fmt=False)):
        d.setdefault((lab[0], lab[2]), []).append(i)
    return list(d.keys()), list(d.values())

# ---------------- water ----------------
r_oh, angle, U_eV = 0.96, 104.5, 4.0
U = U_eV / HA
y, z = r_oh * np.sin(np.radians(angle / 2)), r_oh * np.cos(np.radians(angle / 2))
mol = gto.M(atom=[['O', (0, 0, 0)], ['H', (0, y, z)], ['H', (0, -y, z)]],
            basis='6-31g', verbose=0)
nao, nocc = mol.nao, 5
S = mol.intor('int1e_ovlp')
hcore = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
eri = mol.intor('int2e')
zmat = mol.intor('int1e_r')[2]
sv, su = np.linalg.eigh(S)
X, Sh = (su * sv**-0.5) @ su.T, (su * sv**0.5) @ su.T
grids = dft.gen_grid.Grids(mol)
grids.level = 2
grids.build()
ao = dft.numint.eval_ao(mol, grids.coords, deriv=1)
wt = grids.weights

def xc(D):
    rho = []
    for d in D:
        c = ao[0] @ d
        rho.append(np.array([(c * ao[0]).sum(1)] + [2 * (c * ao[k]).sum(1) for k in (1, 2, 3)]))
    exc, vx = dft.libxc.eval_xc('pbe,pbe', (rho[0], rho[1]), spin=1, deriv=1)[:2]
    vr, vs = vx[0], vx[1]
    mats = []
    for s in (0, 1):
        g = wt * (2 * vs[:, 2 * s] * rho[s][1:] + vs[:, 1] * rho[1 - s][1:])
        aow = ao[0] * (0.5 * wt * vr[:, s])[:, None] + sum(ao[k + 1] * g[k][:, None] for k in range(3))
        m = ao[0].T @ aow
        mats.append(m + m.T)
    return (wt * exc * (rho[0][0] + rho[1][0])).sum(), np.array(mats)

def hub_ao(D, hub):
    Phi, blocks, W = hub
    B = S @ Phi
    out = [hubbard(B.T @ d @ B, blocks, W) for d in D]
    return sum(o[0] for o in out), np.array([B @ o[1] @ B.T for o in out])

def fock(D, hub, field=0.0):
    """Fock matrices in the Loewdin basis, total energy, Hubbard energy."""
    h, Dt = hcore + field * zmat, D[0] + D[1]
    J = np.einsum('pqrs,rs->pq', eri, Dt)
    exc, vxc = xc(D)
    EH, vH = hub_ao(D, hub) if hub else (0.0, 0.0)
    E = mol.energy_nuc() + np.sum(Dt * h) + 0.5 * np.sum(Dt * J) + exc + EH
    return X @ (h + J + vxc + vH) @ X, E, EH

def orbitals(F, ref):
    eps, C = [], []
    for s in (0, 1):
        e, c = np.linalg.eigh(F[s])
        if ref is not None:  # follow reference orbitals by overlap instead of aufbau
            o = linear_sum_assignment(-(ref[s].T @ c)**2)[1]
            e, c = e[o], c[:, o]
        eps.append(e); C.append(c)
    return np.array(eps), np.array(C)

def density(C, occ):
    return np.array([X @ (C[s] * occ[s]) @ C[s].T @ X for s in (0, 1)])

def scf(hub, occ, D, ref=None, field=0.0):
    Fs, errs = [], []
    for it in range(200):
        F, E, EH = fock(D, hub, field)
        rho = Sh @ D @ Sh
        err = F @ rho - rho @ F
        if it > 0:
            if abs(err).max() < 1e-8:
                eps, C = orbitals(F, ref)
                return dict(E=E, EH=EH, eps=eps, C=C, D=D)
            Fs, errs = (Fs + [F])[-8:], (errs + [err.ravel()])[-8:]
            Bm = np.array(errs) @ np.array(errs).T
            d = np.sqrt(np.diag(Bm))
            c = np.linalg.pinv(Bm / np.outer(d, d), rcond=1e-12) @ (1 / d) / d
            F = np.tensordot(c / c.sum(), np.array(Fs), 1)
        D = density(orbitals(F, ref)[1], occ)
    raise AssertionError('SCF not converged')

names, blocks = shells(mol)
nb = len(blocks)
uniform = (X, blocks, U * np.ones((nb, nb)))
onsite = (X, blocks, U * np.eye(nb))

# potential against finite differences of the energy: unequal U, V, complex Hermitian n
def herm(k):
    a = rng.normal(size=(k, k)) + 1j * rng.normal(size=(k, k))
    return (a + a.conj().T) / 2
Wr = rng.uniform(1, 3, (nb, nb)); Wr = (Wr + Wr.T) / 2
nr, dn = herm(nao), herm(nao)
fd = (hubbard(nr + 1e-4 * dn, blocks, Wr)[0] - hubbard(nr - 1e-4 * dn, blocks, Wr)[0]) / 2e-4
assert abs(fd - np.trace(hubbard(nr, blocks, Wr)[1] @ dn).real) < 1e-7
# random ensemble density matrix: block sum against the spectral formula
fr, Q = rng.uniform(0, 1, nao), np.linalg.eigh(herm(nao))[1]
Er, vr_ = hubbard((Q * fr) @ Q.conj().T, blocks, uniform[2])
assert abs(Er - U / 2 * np.sum(fr * (1 - fr))) < 1e-12 and Er > 0
assert abs(Q.conj().T @ vr_ @ Q - np.diag(U * (0.5 - fr))).max() < 1e-12

occ0 = np.zeros((2, nao)); occ0[:, :nocc] = 1
H, L_ = nocc - 1, nocc
guess = np.array(hf.init_guess_by_minao(mol)) / 2
guess = np.array([guess, guess])
base, full, only = [scf(hb, occ0, guess) for hb in (None, uniform, onsite)]
shift = (full['eps'] - base['eps']) * HA
assert abs(full['EH']) * HA < 1e-9 and abs(full['E'] - base['E']) * HA < 1e-6
assert abs(full['D'] - base['D']).max() < 1e-6
assert abs(shift - U_eV * (0.5 - occ0)).max() < 1e-5
assert abs(only['D'] - base['D']).max() > 1e-3
gap = lambda r: (r['eps'][0, L_] - r['eps'][0, H]) * HA
print(f'H2O PBE/6-31G r={r_oh} A angle={angle} deg; {nao} AOs, {nb} shells; U={U_eV} eV')
show('U', U, unit='hartree', fmt='.6f')
show('E total PBE, U=V', base['E'] * HA, full['E'] * HA, fmt='.5f')
show('|E_H| U=V', abs(full['EH']) * HA, fmt='.1e')
show('max |D(U=V)-D(PBE)|', abs(full['D'] - base['D']).max(), unit='(AO basis)', fmt='.1e')
show('occupied levels PBE', *base['eps'][0, :nocc] * HA, fmt='.3f')
show('occupied levels U=V', *full['eps'][0, :nocc] * HA, fmt='.3f')
show('three lowest empty PBE', *base['eps'][0, nocc:nocc + 3] * HA, fmt='.3f')
show('three lowest empty U=V', *full['eps'][0, nocc:nocc + 3] * HA, fmt='.3f')
show('gap PBE, U=V, on-site U only', gap(base), gap(full), gap(only))
n0 = Sh @ base['D'][0] @ Sh
on_part = hub_ao(base['D'], onsite)[0]
inter = 2 * sum(U / 2 * np.sum(n0[np.ix_(a, b)]**2) for a in blocks for b in blocks if a is not b)
assert abs(on_part - inter) < 1e-10 and on_part > 1e-2
show('PBE density: on-site part, intersite part', on_part * HA, -inter * HA)
show('on-site only SCF: E_H, E-E_PBE', only['EH'] * HA, (only['E'] - base['E']) * HA)

def changed(hub, changes):
    occ = occ0.copy()
    for i, f in changes:
        occ[1, i] = f
    return scf(hub, occ, base['D'], ref=base['C']), occ

# one-sided slopes dE/dN; tolerance covers the h^2 error of the three-point rule
h = 0.005
Em = [changed(uniform, [(H, 1 - k * h)])[0]['E'] for k in (1, 2)]
Ep = [changed(uniform, [(L_, k * h)])[0]['E'] for k in (1, 2)]
left = (3 * full['E'] - 4 * Em[0] + Em[1]) / (2 * h) * HA
right = (-3 * full['E'] + 4 * Ep[0] - Ep[1]) / (2 * h) * HA
assert abs(left - (base['eps'][1, H] * HA - U_eV / 2)) < 3e-3
assert abs(right - (base['eps'][1, L_] * HA + U_eV / 2)) < 3e-3
show('dE/dN left, right, jump (U=V)', left, right, right - left, fmt='.3f')
half0, occh = changed(None, [(H, 0.5)])
half1, _ = changed(uniform, [(H, 0.5)])
assert abs((half1['E'] - half0['E']) * HA - U_eV / 8) < 1e-6
assert abs((half1['eps'] - half0['eps']) * HA - U_eV * (0.5 - occh)).max() < 1e-5
show('HOMO f=1/2: energy change, |HOMO shift|', (half1['E'] - half0['E']) * HA,
     abs(half1['eps'][1, H] - half0['eps'][1, H]) * HA)
# Hartree-Fock energy of a constant interaction U minus U N(N-1)/2
Dh, const = half1['D'], U * np.einsum('pq,rs->pqrs', S, S)
Dt = Dh[0] + Dh[1]
Nel = np.sum(Dt * S)
Ehf = 0.5 * np.einsum('pqrs,pq,rs', const, Dt, Dt) - 0.5 * sum(np.einsum('pqrs,ps,rq', const, d, d) for d in Dh)
assert abs(Ehf - U * Nel * (Nel - 1) / 2 - half1['EH']) < 1e-9
show('N=%.1f: E_HF const, U N(N-1)/2' % Nel, Ehf * HA, U_eV * Nel * (Nel - 1) / 2)
cat0, cat1 = changed(None, [(H, 0)])[0], changed(uniform, [(H, 0)])[0]
ip0, ip1 = (cat0['E'] - base['E']) * HA, (cat1['E'] - full['E']) * HA
assert abs(ip0 - ip1) < 1e-6
show('Delta-SCF ionization PBE, U=V', ip0, ip1)
chk = dft.numint.NumInt().nr_uks(mol, grids, 'pbe,pbe', cat0['D'])
assert abs(chk[1] - xc(cat0['D'])[0]) < 1e-7 and abs(chk[2] - xc(cat0['D'])[1]).max() < 1e-6

def alpha(hub, start, Fz=2e-3):
    mu = [-np.sum(scf(hub, occ0, start, field=s * Fz)['D'].sum(0) * zmat) for s in (1, -1)]
    return (mu[0] - mu[1]) / (2 * Fz)
def alpha_sos(r):
    zz = r['C'][0].T @ X @ zmat @ X @ r['C'][0]
    e = r['eps'][0]
    return 4 * np.sum(zz[:nocc, nocc:]**2 / (e[None, nocc:] - e[:nocc, None]))
a0, a1, a2 = alpha(None, base['D']), alpha(uniform, full['D']), alpha(onsite, only['D'])
assert abs(a1 - a0) < 1e-3 and abs(a2 - a0) > 1e-2
assert alpha_sos(full) < 0.95 * alpha_sos(base)
show('alpha_zz finite field PBE, U=V, on-site', a0, a1, a2, unit='bohr^3')
show('alpha_zz uncoupled PBE, U=V', alpha_sos(base), alpha_sos(full), unit='bohr^3')

# stationary excited determinant: aufbau fixed point only for U above the inversion
ex, occx = changed(None, [(H, 0), (L_, 1)])
inv = ex['eps'][1][occx[1] > 0.5].max() - ex['eps'][1][occx[1] < 0.5].min()
assert inv > 0
move = []
for fac in (0.8, 1.2):
    F = fock(ex['D'], (X, blocks, fac * inv * np.ones((nb, nb))))[0]
    move.append(abs(density(orbitals(F, None)[1], occ0) - ex['D']).max())
assert move[0] > 0.1 and move[1] < 1e-5
show('excited determinant: E-E0, inversion', (ex['E'] - base['E']) * HA, inv * HA)
show('aufbau step change of D, U=0.8 and 1.2 inversion', *move, unit='', fmt='.1e')

# incomplete span that misses part of the occupied space
keep = [i for (a, nl), b in zip(names, blocks) if nl not in ('3s', '3p') and not (a > 0 and nl == '2s') for i in b]
drop = [i for i in range(nao) if i not in keep]
kb = [[keep.index(i) for i in b] for b in blocks if b[0] in keep]
Einc = hub_ao(base['D'], (X[:, keep], kb, U * np.ones((len(kb),) * 2)))[0]
assert abs(Einc - U * np.sum(n0[np.ix_(keep, drop)]**2)) < 1e-10 and Einc > 1e-3
show(f'{len(keep)} of {nao} Loewdin projectors: E_H', Einc * HA)
# incomplete span that holds the occupied space (intrinsic atomic orbitals)
iao = lo.orth.vec_lowdin(lo.iao.iao(mol, X @ base['C'][0][:, :nocc]), S)
ib = shells(lo.iao.reference_mol(mol))[1]
Fi, _, Ei = fock(base['D'], (iao, ib, U * np.ones((len(ib),) * 2)))
si = (np.linalg.eigvalsh(Fi[0]) - base['eps'][0]) * HA
assert abs(Ei) < 1e-9 and abs(si[:nocc] + U_eV / 2).max() < 1e-5
assert si[nocc:].min() > -1e-5 and si[nocc:].max() < U_eV / 2 + 1e-5 and np.ptp(si[nocc:]) > 0.1
show(f'{iao.shape[1]} IAOs: |E_H|', abs(Ei) * HA, fmt='.1e')
show('IAO empty shifts min, max; gap change', si[nocc:].min(), si[nocc:].max(), si[L_] - si[H])
# raw non-orthogonal AOs, and mixed (dual) indices
Eraw = hub_ao(base['D'], (np.eye(nao), blocks, uniform[2]))[0]
Edual = sum(hubbard(d @ S, blocks, uniform[2])[0] for d in base['D'])
assert abs(Eraw) > 1e-2 and abs(Edual) < 1e-10
show('non-orthogonal AOs: E_H', Eraw * HA)
show('dual indices: |E_H|', abs(Edual) * HA, fmt='.1e')

# ---------------- chain, one spin channel, energies in eV ----------------
t, Delta = 1.0, 1.0
def ring(L, D_):
    i = np.arange(L)
    Hm = np.diag(D_ * (-1.0)**i)
    Hm[i, (i + 1) % L] = Hm[(i + 1) % L, i] = -t
    d = abs(i[:, None] - i[None, :])
    return Hm, np.minimum(d, L - d)
def chain_hub(rho, dist, R):
    m = dist <= R
    return U_eV / 2 * (np.trace(rho).real - np.sum(m * abs(rho)**2)), U_eV * (np.eye(len(rho)) / 2 - m * rho)
def fill(Hm):
    e, c = np.linalg.eigh(Hm)
    k = len(e) // 2
    return e, c[:, :k] @ c[:, :k].conj().T
def chain_scf(Hm, dist, R, rho):
    for _ in range(2000):
        e, new = fill(Hm + chain_hub(rho, dist, R)[1])
        if abs(new - rho).max() < 1e-11:
            return e, new
        rho = new
    raise AssertionError('chain SCF not converged')

L = 80
H0, dist = ring(L, Delta)
e0, rho0 = fill(H0)
print(f'chain: L={L} sites, t={t} eV, Delta={Delta} eV, U={U_eV} eV, half filling')
show('gap without correction', e0[L // 2] - e0[L // 2 - 1])
atomic = np.diag((np.arange(L) % 2).astype(float))
gaps = {}
for R in (0, 1, 3, 5, 9, L // 2):
    e, rho = chain_scf(H0, dist, R, atomic)
    gaps[R] = e[L // 2] - e[L // 2 - 1]
    rem = chain_hub(rho0, dist, R)[0]
    assert abs(rem - U_eV / 2 * np.sum(rho0[dist > R]**2)) < 1e-10
    print(f'V range {R} sites: SCF gap {gaps[R]:.4f} eV, E_H(rho0)/site {abs(rem) / L:.2e} eV')
assert abs(rho - rho0).max() < 1e-9
assert abs(e - e0 - U_eV / 2 * np.sign(e0)).max() < 1e-8
assert abs(gaps[L // 2] - (2 * Delta + U_eV)) < 1e-8 and abs(gaps[0] - gaps[L // 2]) > 0.05
# decay constant; 2 % covers the next order in 1/d of the asymptotic form
kap = np.log(abs(rho0[0, 21]) * 21**0.5 / (abs(rho0[0, 31]) * 31**0.5)) / 10
assert abs(kap / np.arcsinh(Delta / (2 * t)) - 1) < 0.02
show('kappa numerical, asinh(Delta/2t)', kap, np.arcsinh(Delta / (2 * t)), unit='1/site')

# time propagation after a kick, hbar = 1, time in hbar/eV
Hs, ds = ring(8, Delta)
kick = np.diag(np.exp(0.4j * np.cos(2 * np.pi * np.arange(8) / 8)))
rk = kick @ fill(Hs)[1] @ kick.conj().T
def evolve(R, T=5.0):
    def rhs(_, yv):
        r = yv.reshape(8, 8)
        Hm = Hs + chain_hub(r, ds, R)[1]
        return (-1j * (Hm @ r - r @ Hm)).ravel()
    return solve_ivp(rhs, (0, T), rk.ravel(), method='DOP853', rtol=1e-10, atol=1e-12).y[:, -1].reshape(8, 8)
free = expm(-5j * Hs) @ rk @ expm(5j * Hs)
dev = [abs(evolve(R) - free).max() for R in (4, 1)]
assert dev[0] < 1e-7 and dev[1] > 1e-3
show('8 sites, t=5 hbar/eV: |rho-rho_free| full V, range 1', *dev, unit='', fmt='.1e')

# metal
Lm, kT = 82, 0.1
Hm, dm = ring(Lm, 0.0)
em, rm = fill(Hm)
Em_, vm = chain_hub(rm, dm, Lm)
e2 = np.linalg.eigvalsh(Hm + vm)
k = Lm // 2
assert abs(Em_) < 1e-10 and abs((e2[k] - e2[k - 1]) - (em[k] - em[k - 1]) - U_eV) < 1e-9
show(f'metal L={Lm}: spacing at E_F without, with', em[k] - em[k - 1], e2[k] - e2[k - 1])
dd = np.arange(10, Lm - 9)
remm = chain_hub(rm, dm, 9)[0] / Lm
assert abs(remm - U_eV / 2 * np.sum((np.sin(np.pi * dd / 2) / (Lm * np.sin(np.pi * dd / Lm)))**2)) < 1e-10
assert remm > 100 * chain_hub(rho0, dist, 9)[0] / L
show('metal V range 9: E_H/site', remm, fmt='.2e')
ev, cv = np.linalg.eigh(Hm)
Esm = chain_hub((cv / (1 + np.exp(ev / kT))) @ cv.T, dm, Lm)[0]
Eest = U_eV / 2 * kT * Lm / (2 * np.pi * t)
assert abs(Esm / Eest - 1) < 0.01  # leading Sommerfeld correction is about 0.4 %
show(f'metal kT={kT} eV: E_H, (U/2) kT g(E_F)', Esm, Eest)
print('all assertions hold')
```

It prints:

```
H2O PBE/6-31G r=0.96 A angle=104.5 deg; 13 AOs, 9 shells; U=4.0 eV
U: 0.146997 hartree
E total PBE, U=V: -2076.18350 -2076.18350 eV
|E_H| U=V: 2.3e-14 eV
max |D(U=V)-D(PBE)|: 5.3e-09 (AO basis)
occupied levels PBE: -510.208 -25.226 -12.912 -8.018 -6.193 eV
occupied levels U=V: -512.208 -27.226 -14.912 -10.018 -8.193 eV
three lowest empty PBE: 0.963 3.334 20.857 eV
three lowest empty U=V: 2.963 5.334 22.857 eV
gap PBE, U=V, on-site U only: 7.1566 11.1566 8.1063 eV
PBE density: on-site part, intersite part: 9.8555 -9.8555 eV
on-site only SCF: E_H, E-E_PBE: 9.8161 9.8361 eV
dE/dN left, right, jump (U=V): -8.193 2.963 11.156 eV
HOMO f=1/2: energy change, |HOMO shift|: 0.5000 0.0000 eV
N=9.5: E_HF const, U N(N-1)/2: 162.0000 161.5000 eV
Delta-SCF ionization PBE, U=V: 12.3871 12.3871 eV
alpha_zz finite field PBE, U=V, on-site: 4.9779 4.9779 5.0281 bohr^3
alpha_zz uncoupled PBE, U=V: 6.9044 5.2161 bohr^3
excited determinant: E-E0, inversion: 7.8008 8.3388 eV
aufbau step change of D, U=0.8 and 1.2 inversion: 1.1e+00 2.4e-09 
7 of 13 Loewdin projectors: E_H: 3.8592 eV
7 IAOs: |E_H|: 2.5e-14 eV
IAO empty shifts min, max; gap change: -0.0000 1.7311 3.7311 eV
non-orthogonal AOs: E_H: -43.5595 eV
dual indices: |E_H|: 7.5e-15 eV
chain: L=80 sites, t=1.0 eV, Delta=1.0 eV, U=4.0 eV, half filling
gap without correction: 2.0000 eV
V range 0 sites: SCF gap 5.5986 eV, E_H(rho0)/site 2.94e-01 eV
V range 1 sites: SCF gap 4.8154 eV, E_H(rho0)/site 2.57e-02 eV
V range 3 sites: SCF gap 5.6922 eV, E_H(rho0)/site 2.12e-03 eV
V range 5 sites: SCF gap 5.9024 eV, E_H(rho0)/site 2.16e-04 eV
V range 9 sites: SCF gap 5.9885 eV, E_H(rho0)/site 2.86e-06 eV
V range 40 sites: SCF gap 6.0000 eV, E_H(rho0)/site 0.00e+00 eV
kappa numerical, asinh(Delta/2t): 0.4823 0.4812 1/site
8 sites, t=5 hbar/eV: |rho-rho_free| full V, range 1: 1.4e-11 8.1e-02 
metal L=82: spacing at E_F without, with: 0.1532 4.1532 eV
metal V range 9: E_H/site: 1.92e-02 eV
metal kT=0.1 eV: E_H, (U/2) kT g(E_F): 2.6208 2.6101 eV
all assertions hold
```
